\section{Constant escape length in the SIMS delta-layer response}

Let $z$ be the eroded depth, increasing into the silicon, with $z=0$ at the nominal arrival of a boron delta layer of unit dose. Sputter rate and boron sensitivity are constant. Boron arrives in the altered surface layer with density $F(z)$ per unit eroded depth, a Gaussian of standard deviation $\sigma$ convolved with the rising exponential $e^{z/L_u}/L_u$ $(z<0)$. It then leaves with probability $dz/\ell$ per eroded depth $dz$. The content of the layer is $\ell S$, where $S$ is the normalised signal, so conservation of boron gives
\begin{equation}
\frac{d(\ell S)}{dz}+S=F .
\label{eq:balance}
\end{equation}

\subsection*{Where the assumption enters}

Setting $\ell=L_d$, independent of depth, makes the escape stage a convolution with $e^{-z/L_d}/L_d$ $(z>0)$. The two one-sided exponentials combine into a two-sided one of area $L_u+L_d$ before normalisation, and $S=R$ with
\begin{equation}
\begin{aligned}
R(z)=\frac{1}{2(L_u+L_d)}\Big[&e^{z/L_u+\sigma^2/2L_u^2}\,
\mathrm{erfc}\,\frac{z/\sigma+\sigma/L_u}{\sqrt2}\\
&+e^{-z/L_d+\sigma^2/2L_d^2}\,
\mathrm{erfc}\,\frac{-z/\sigma+\sigma/L_d}{\sqrt2}\Big].
\end{aligned}
\end{equation}
Means and variances of the convolved stages add, so the centroid is $m=L_d-L_u$ and the variance is $V=\sigma^2+L_u^2+L_d^2$.

\subsection*{First correction}

Now let $\ell=L_d+gz$, with $F$ unchanged, and write $S=R+gS_1$ to first order in the drift $g$. Equation~(\ref{eq:balance}) becomes
\begin{equation}
L_dS_1'+S_1=-(zR)' .
\label{eq:first}
\end{equation}
Multiplying by $1$, $z$ and $z^2$ and integrating by parts gives
\begin{equation}
\int S_1\,dz=0,\quad \int zS_1\,dz=m,\quad
\int z^2S_1\,dz=2L_dm+2(V+m^2).
\end{equation}
Hence
\begin{equation}
\delta m=g(L_d-L_u),\qquad
\delta V=2g\left[V+L_d(L_d-L_u)\right].
\end{equation}

For an implant tail, take $F\propto e^{-z/\lambda}$ over all depths that contribute to the reading, with $r=L_d/\lambda<1$. Constant $\ell$ gives $S_0=F/(1-r)$, which displaces the tail deeper by $\Delta_0=-\lambda\ln(1-r)$. Replacing $R$ by $S_0$ in (\ref{eq:first}) gives
\begin{equation}
S_1=S_0\left[\frac{z}{\lambda(1-r)}-\frac{1}{(1-r)^2}\right].
\end{equation}
At fixed signal the depth changes by $\lambda gS_1/S_0$:
\begin{equation}
\delta z=g\left[\frac{z}{1-r}-\frac{\lambda}{(1-r)^2}\right].
\label{eq:shift}
\end{equation}

\subsection*{Size for a shallow boron tail}

Model the tail of a 500 eV boron implant in silicon with an assumed $\lambda=3$ nm. The response parameters, also assumed, are $L_u=0.5$ nm, $L_d=1.2$ nm, $\sigma=0.8$ nm and $g=0.01$. The tail is read at an assumed distance of 10 nm on the shallow side of the marker, $z=-10$ nm.

The marker's centroid moves by 0.0070 nm, and its variance rises by 0.063 nm$^2$ from 2.33 nm$^2$. For the tail, $\Delta_0=1.53$ nm and (\ref{eq:shift}) gives $\delta z=-0.25$ nm, a magnitude of 16\% of $\Delta_0$. Subtracting $\Delta_0$ alone therefore places the tail too shallow by 0.25 nm. At $z=-10$ nm the tail reading changes by more than the marker's centroid, since both terms of (\ref{eq:shift}) are negative there and each exceeds the centroid shift in magnitude.